**Pinch-off of a circular low-barrier patch in a depletion layer**

A patch of radius R and barrier deficit Δ is pinched off when Δ exceeds 2VbbR/W to leading order in R/W, where Vbb is the band bending and W the depletion width; a smaller deficit leaves it open on its axis, though near the rim the band still has a maximum in front of the metal. The program asserts that Tung's on-axis patch term and its image-series extension agree with Hankel integrals. It also solves the axisymmetric free-boundary depletion problem and asserts that the band on the axis falls steadily for a deficit below the threshold and has an interior maximum for one above it. Direct searches test the relative correction −R²/(8W²) to the threshold, the closed formula for the saddle height, and the band bending that opens a pinched patch. For rough values typical of ruthenium on n-type silicon, with R = 20 nm, the output gives a threshold of 85.8 meV. A deficit of 0.20 eV then yields a barrier of 0.659 eV instead of the interface value 0.600 eV, and a reverse bias of about 2.6 V opens the patch. The output also sizes neglected effects, including image force, random donors, lateral confinement and the thermal electron tail. For lateral confinement it gives the zero-point energy, which is much larger than the resulting shift of the effective barrier for thermal current at 300 K.

## Check in Python

```python
"""Low-barrier disc in a depletion layer: on-axis potential and pinch-off.

Result under test (electron energy in volts, z measured from the metal):
  V(z) = Vbb (1-z/W)^2 + Vn + Va - D [1 - z/sqrt(z^2+R^2)]
and the patch is pinched off when D > 2 Vbb R/W (leading order in R/W).
Vbb: band bending, W: depletion width, R: disc radius, D: barrier deficit,
Vn: band edge above the bulk Fermi level, Va: forward bias.
Lengths are in nm and potentials in V unless a name says otherwise.
The reduced tests use Vbb = W = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import j0, j1, zeta


def disc_term(z, radius):
    return 1 - z / np.sqrt(z**2 + radius**2)


def bending(z, deficit, bb, width, radius):
    """On-axis potential above the bulk band edge, half-space patch term."""
    return bb * (1 - z / width)**2 - deficit * disc_term(z, radius)


def image_term(z, radius, width, terms=2000):
    """Patch term when the perturbation vanishes at z = width."""
    n = np.arange(terms)
    return np.sum(disc_term(z + 2*n*width, radius)
                  - disc_term(2*(n + 1)*width - z, radius))


def hankel(z, radius, r=0.0, width=None):
    """Patch term from the Hankel solution of the boundary-value problem."""
    def integrand(k):
        if width is None:
            decay = np.exp(-k*z)
        else:
            decay = (np.exp(-k*z) * np.expm1(-2*k*(width - z))
                     / np.expm1(-2*k*width))
        return radius * j1(k*radius) * j0(k*r) * decay
    return quad(integrand, 0, 45/z, limit=500, epsabs=1e-12, epsrel=1e-11)[0]


def is_pinched(deficit, bb, width, radius):
    """Direct search for an axis point above the interface value."""
    z = radius * np.linspace(1e-4, 2, 20001)
    v = bending(z, deficit, bb, width, radius)
    return np.max(v) > bb - deficit


def crossing(predicate, low, high):
    """Bisection; the predicate is false at low and true at high."""
    assert not predicate(low) and predicate(high)
    for _ in range(60):
        mid = (low + high) / 2
        if predicate(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


def find_saddle(deficit, bb, width, radius):
    res = minimize_scalar(lambda z: -bending(z, deficit, bb, width, radius),
                          bounds=(0.01*radius, 5*radius), method="bounded",
                          options={"xatol": 1e-10*radius})
    return res.x, -res.fun


def closed_saddle(deficit, bb, width, radius):
    """Closed-form saddle depth and its rise above the interface."""
    critical = 2*bb*radius/width
    s2 = (deficit/critical)**(2/3)
    depth = radius*np.sqrt(s2 - 1)
    return depth, critical*(s2 - 1)**1.5 + bb*(depth/width)**2


def solve_depletion(deficit, patch_nodes, n=100):
    """Free-boundary depletion problem, V >= 0, Laplacian 2 where V > 0.
    Cylindrical finite differences with projected over-relaxation."""
    h = 1/n
    nr, nz = 2*n + 1, int(round(1.1*n)) + 1
    z = h*np.arange(nz)
    v = np.tile(np.where(z < 1, (1 - z)**2, 0.0), (nr, 1))
    v[:patch_nodes + 1, 0] -= deficit
    i = np.arange(nr - 1)[:, None]
    safe = np.maximum(i, 1)
    outer = np.where(i == 0, 4.0, 1 + 0.5/safe)
    inner = np.where(i == 0, 0.0, 1 - 0.5/safe)
    diag = outer + inner + 2
    parity = (i + np.arange(1, nz - 1)[None, :]) % 2
    masks = [(parity == c).astype(float) for c in (0, 1)]
    core = v[:-1, 1:-1]
    change = 1.0
    for _ in range(4000):
        change = 0.0
        for mask in masks:
            left = np.vstack((core[:1], core[:-1]))
            target = (outer*v[1:, 1:-1] + inner*left + v[:-1, 2:]
                      + v[:-1, :-2] - 2*h*h) / diag
            new = np.maximum(0.0, core + 1.95*(target - core))
            step = mask*(new - core)
            core += step
            change = max(change, np.max(np.abs(step)))
        if change < 1e-9:
            break
    assert change < 1e-9
    return z, v, (patch_nodes + 0.5)*h


# --- Disc and image formulas against the Hankel solutions
for depth in (0.1, 0.2, 0.5):
    assert abs(hankel(depth, 0.2) - disc_term(depth, 0.2)) < 1e-8
    assert abs(hankel(depth, 0.2, width=1.0)
               - image_term(depth, 0.2, 1.0)) < 1e-6

# --- Relative change of the interface slope caused by the far edge
small = 0.05
slope_change = small**2 * quad(
    lambda k: j1(k*small)*k*2/np.expm1(2*k), 0, 40, limit=300)[0]
slope_coefficient = slope_change/small**3
assert abs(slope_coefficient/(zeta(3)/4) - 1) < 5e-3

# --- Free-boundary solution on both sides of the criterion
z_fd, v_open, r_fd = solve_depletion(0.30, 20)
_, v_pinch, _ = solve_depletion(0.50, 20)
assert 0.30 < 2*r_fd < 0.50
inside = z_fd <= 1
assert np.all(np.diff(v_open[0, z_fd < 0.9]) < 0)
top = int(np.argmax(v_pinch[0]))
fd_rise = v_pinch[0, top] - v_pinch[0, 0]
assert top > 0 and fd_rise > 0.01
assert np.all(np.diff(v_pinch[:, top]) > -1e-7)   # axis is radial minimum
zi = z_fd[inside]
with_images = (1 - zi)**2 - 0.5*np.array(
    [image_term(x, r_fd, 1.0) for x in zi])
error_images = np.max(np.abs(v_pinch[0, inside] - with_images))
error_half = np.max(np.abs(v_pinch[0, inside]
                           - bending(zi, 0.5, 1.0, 1.0, r_fd)))
assert error_images < 2e-3 and error_half < 0.015
assert error_half > 3*error_images

# --- Threshold found by search, and its first correction
threshold_coefficients = []
for ratio in (0.2, 0.1, 0.05):
    found = crossing(lambda d: is_pinched(d, 1.0, 1.0, ratio),
                     1.8*ratio, 2.2*ratio)
    threshold_coefficients.append((1 - found/(2*ratio))/ratio**2)
assert abs(threshold_coefficients[1] - 1/8) < 3e-3
assert abs(threshold_coefficients[2] - 1/8) < 1e-3

# --- Closed saddle height: error must fall as (R/W)^2
saddle_errors = []
for ratio in (0.04, 0.02):
    d = 2.5*2*ratio
    _, peak = find_saddle(d, 1.0, 1.0, ratio)
    _, rise = closed_saddle(d, 1.0, 1.0, ratio)
    saddle_errors.append(abs(peak - (1 - d) - rise)/(2*ratio))
error_ratio = saddle_errors[0]/saddle_errors[1]
assert 3 < error_ratio < 5

# --- Example: rough typical values, ruthenium on n-type silicon
temperature = 300.0
barrier, radius = 0.80, 20.0
donors_cm3, nc_cm3, nv_cm3 = 1e16, 2.8e19, 2.7e19
eps_r, gap, breakdown = 11.7, 1.12, 0.3
mass_t, mass_l = 0.19, 0.92
d_open, d_pinch = 0.05, 0.20
kt = const.k*temperature/const.e
charge = const.e/(const.epsilon_0*eps_r)*1e9       # q/eps in V nm
donors = donors_cm3*1e-21                          # per nm^3
vn = kt*np.log(nc_cm3/donors_cm3)
vbb = barrier - vn
width = np.sqrt(2*vbb/(charge*donors))
field = 2*vbb/width
critical = field*radius
threshold = crossing(lambda d: is_pinched(d, vbb, width, radius),
                     0.8*critical, 1.2*critical)
assert d_open < threshold < d_pinch
assert not is_pinched(d_open, vbb, width, radius)
zs, peak = find_saddle(d_pinch, vbb, width, radius)
zs_closed, rise_closed = closed_saddle(d_pinch, vbb, width, radius)
rise = peak - (vbb - d_pinch)
assert abs(rise - rise_closed) < 0.002

# --- Reverse bias that opens the pinched patch
bb_open = d_pinch**2/(2*charge*donors*radius**2)
bb_found = crossing(
    lambda b: not is_pinched(d_pinch, b, np.sqrt(2*b/(charge*donors)),
                             radius), vbb, 3*bb_open)
assert abs(bb_found/bb_open - 1) < 2e-3

# --- Saddle curvatures; the radial one is checked off the axis
patch_zz = -3*d_pinch*radius**2*zs/(zs**2 + radius**2)**2.5
curv_z = 2*vbb/width**2 + patch_zz
curv_r = (charge*donors - curv_z)/2
r_step = 1.0
radial = -d_pinch*2*(hankel(zs, radius, r=r_step)
                     - hankel(zs, radius))/r_step**2
assert abs(radial/curv_r - 1) < 0.02
assert curv_z < 0 < curv_r


def quantum_mev(curvature, mass):
    omega = np.sqrt(abs(curvature)*1e18*const.e/(mass*const.m_e))
    return const.hbar*omega/const.e*1e3


crossover = (quantum_mev(curv_z, mass_t)*1e-3*const.e
             / (2*np.pi*const.k))
e00 = (const.hbar/2*np.sqrt(donors_cm3*1e6
       / (mass_t*const.m_e*eps_r*const.epsilon_0))*1e3)

# --- Image force: direct maximum with the image energy added
z_im = np.linspace(0.3, 100, 200001)


def image_lowering(deficit, reference):
    v = bending(z_im, deficit, vbb, width, radius)
    return 1e3*(reference - np.max(v - charge/(16*np.pi*z_im)))


low_uniform = image_lowering(0.0, vbb)
low_open = image_lowering(d_open, vbb - d_open)
# The saddle shift is taken near the saddle, away from the metal surface.
near = z_im > 0.4*zs
v_near = bending(z_im[near], d_pinch, vbb, width, radius)
low_saddle = 1e3*(peak - np.max(v_near - charge/(16*np.pi*z_im[near])))

# --- Random donors: variance integral for a saddle at unit depth


def shell(r):
    def angular(mu):
        return (1 - r/np.sqrt(r*r + 4*r*mu + 4))**2
    return 2*np.pi*quad(angular, max(-1.0, -1/r), 1)[0]


variance = quad(shell, 0, 1)[0] + quad(shell, 1, np.inf)[0]
assert abs(variance/(4*np.pi) - 1) < 1e-3
donor_rms = 1e3*charge/(4*np.pi)*np.sqrt(donors*4*np.pi*zs)

# --- Electron tail, holes and far depletion edge
tail = quad(lambda v: 1 - np.exp(-v/kt), 0, vbb)[0]
critical_tail = radius*np.sqrt(2*charge*donors*tail)
holes = nv_cm3*np.exp(-(gap - barrier)/kt)
edge_shift = 1e3*d_pinch*(disc_term(zs, radius)
                          - image_term(zs, radius, width))

print("TESTS (reduced units Vbb = W = 1)")
print(f"free-boundary test radius R/W: {r_fd:.3f}")
print(f"max axis error, image series: {error_images:.5f} Vbb")
print(f"max axis error, half-space formula: {error_half:.5f} Vbb")
print(f"free-boundary saddle rise, D=0.5 Vbb: {fd_rise:.4f} Vbb")
print("threshold coefficient, R/W=0.2,0.1,0.05:",
      " ".join(f"{c:.5f}" for c in threshold_coefficients))
print(f"slope coefficient of (R/W)^3: {slope_coefficient:.4f}")
print(f"saddle error ratio on halving R/W: {error_ratio:.2f}")
print("EXAMPLE INPUTS (rough typical values, Ru on n-Si)")
print(f"temperature: {temperature:.0f} K; kT: {kt*1e3:.2f} meV")
print(f"mean barrier: {barrier:.2f} eV; patch radius: {radius:.0f} nm")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"Nc: {nc_cm3:.1e} cm^-3; Nv: {nv_cm3:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}; gap: {gap:.2f} eV")
print(f"masses: {mass_t:.2f} and {mass_l:.2f} electron masses")
print(f"deficits: {d_open:.2f} and {d_pinch:.2f} eV")
print("EXAMPLE RESULTS")
print(f"Vn: {vn:.4f} V; band bending Vbb: {vbb:.4f} V")
print(f"depletion width W: {width:.1f} nm; R/W: {radius/width:.4f}")
print(f"interface field 2Vbb/W: {field*10:.4f} MV/cm")
print(f"leading threshold 2VbbR/W: {critical*1e3:.3f} meV")
print(f"threshold found by search: {threshold*1e3:.3f} meV")
for depth in (0.0, 10.0, 20.0, 50.0):
    pair = [vn + bending(depth, d, vbb, width, radius)
            for d in (d_open, d_pinch)]
    print(f"V at z={depth:.0f} nm, two deficits: "
          f"{pair[0]:.4f} {pair[1]:.4f} eV")
print(f"saddle depth, search: {zs:.2f} nm; closed: {zs_closed:.2f} nm")
print(f"saddle rise, search: {rise*1e3:.2f} meV")
print(f"saddle rise, closed form: {rise_closed*1e3:.2f} meV")
print(f"pinched-patch barrier: {vn + peak:.4f} eV")
print(f"open-patch barrier: {barrier - d_open:.4f} eV")
print(f"band bending that opens the patch: {bb_open:.3f} V")
print(f"reverse bias that opens the patch: {bb_open - vbb:.3f} V")
print("NEGLECTED EFFECTS")
print(f"image lowering, uniform contact: {low_uniform:.2f} meV")
print(f"image lowering, open patch: {low_open:.2f} meV")
print(f"image lowering, pinched saddle: {low_saddle:.2f} meV")
print(f"random-donor rms at saddle: {donor_rms:.2f} meV")
print(f"mean donor spacing N^(-1/3): {donors**(-1/3):.1f} nm")
print(f"lateral zero-point energy, light mass: "
      f"{quantum_mev(curv_r, mass_t):.2f} meV")
print(f"lateral zero-point energy if both lateral masses were heavy: "
      f"{quantum_mev(curv_r, mass_l):.2f} meV")
print(f"saddle tunnelling crossover, light mass: {crossover:.1f} K")
print(f"tunnelling energy E00, light mass: {e00:.2f} meV")
print(f"threshold with electron tail: {critical_tail*1e3:.2f} meV")
print(f"far-edge shift of saddle: {edge_shift:.4f} meV")
print(f"interface holes / donors: {holes/donors_cm3:.2e}")
print(f"degeneracy measure N/Nc: {donors_cm3/nc_cm3:.2e}")
print(f"field at opening bias: {d_pinch/radius*10:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print("done: every assertion held")
```

Running it gives:

```
TESTS (reduced units Vbb = W = 1)
free-boundary test radius R/W: 0.205
max axis error, image series: 0.00043 Vbb
max axis error, half-space formula: 0.01029 Vbb
free-boundary saddle rise, D=0.5 Vbb: 0.0298 Vbb
threshold coefficient, R/W=0.2,0.1,0.05: 0.12661 0.12539 0.12510
slope coefficient of (R/W)^3: 0.3003
saddle error ratio on halving R/W: 4.08
EXAMPLE INPUTS (rough typical values, Ru on n-Si)
temperature: 300 K; kT: 25.85 meV
mean barrier: 0.80 eV; patch radius: 20 nm
donor density: 1.0e+16 cm^-3
Nc: 2.8e+19 cm^-3; Nv: 2.7e+19 cm^-3
relative permittivity: 11.7; gap: 1.12 eV
masses: 0.19 and 0.92 electron masses
deficits: 0.05 and 0.20 eV
EXAMPLE RESULTS
Vn: 0.2052 V; band bending Vbb: 0.5948 V
depletion width W: 277.3 nm; R/W: 0.0721
interface field 2Vbb/W: 0.0429 MV/cm
leading threshold 2VbbR/W: 85.787 meV
threshold found by search: 85.731 meV
V at z=0 nm, two deficits: 0.7500 0.6000 eV
V at z=10 nm, two deficits: 0.7302 0.6473 eV
V at z=20 nm, two deficits: 0.7027 0.6587 eV
V at z=50 nm, two deficits: 0.6013 0.5906 eV
saddle depth, search: 18.33 nm; closed: 17.42 nm
saddle rise, search: 59.11 meV
saddle rise, closed form: 58.98 meV
pinched-patch barrier: 0.6591 eV
open-patch barrier: 0.7500 eV
band bending that opens the patch: 3.233 V
reverse bias that opens the patch: 2.638 V
NEGLECTED EFFECTS
image lowering, uniform contact: 22.92 meV
image lowering, open patch: 14.92 meV
image lowering, pinched saddle: 1.66 meV
random-donor rms at saddle: 5.91 meV
mean donor spacing N^(-1/3): 46.4 nm
lateral zero-point energy, light mass: 7.75 meV
lateral zero-point energy if both lateral masses were heavy: 3.52 meV
saddle tunnelling crossover, light mass: 19.7 K
tunnelling energy E00, light mass: 1.25 meV
threshold with electron tail: 83.90 meV
far-edge shift of saddle: 0.0207 meV
interface holes / donors: 1.14e-02
degeneracy measure N/Nc: 3.57e-04
field at opening bias: 0.100 MV/cm
rough breakdown field: 0.3 MV/cm
done: every assertion held
```
